# Ferromagnetic Pinholes Against Antiferromagnetic Coupling: A Twisted-Bridge Estimate: a program that tests the result

```python
"""Ferromagnetic pinholes against antiferromagnetic interlayer coupling.

Result under test: with rigid layers at relative angle theta, the areal energy
    e(theta) = J*cos(theta) + f*A*theta**2/t
makes the parallel and antiparallel states equal at f0 = 2*J*t/(pi**2*A).
The ground state there is canted, and soft layers need a larger coverage.

J: size of the antiferromagnetic coupling (mJ/m2), t: spacer thickness (nm),
A: exchange stiffness (pJ/m, the same number in mJ/m2 * nm),
f: pinhole area fraction, a: pinhole radius (nm), d: layer thickness (nm).
Exchange energy density is A*|grad m|**2 with m a unit vector.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

J, t, A, d = 1.0, 1.0, 10.0, 3.0
plane_spacing = 0.2      # nm, rough
Ms = 1.4e6               # A/m, rough
T = 300.0                # K
pi = np.pi


def relaxed_chain_energy(bonds, total_angle):
    """Areal energy (mJ/m2) of a Heisenberg chain of length t, ends clamped."""
    step = t / bonds

    def energy(inner):
        angles = np.concatenate(([0.0], inner, [total_angle]))
        return np.sum(2 * A / step * (1 - np.cos(np.diff(angles))))

    def gradient(inner):
        angles = np.concatenate(([0.0], inner, [total_angle]))
        torque = 2 * A / step * np.sin(np.diff(angles))
        return torque[:-1] - torque[1:]

    start = total_angle * (np.arange(1, bonds) / bonds) ** 1.3
    return minimize(energy, start, jac=gradient, method="BFGS").fun


# Bridge energy and collinear balance, from the relaxed spin chain
f0 = 2 * J * t / (pi**2 * A)
bridge_pi = A * pi**2 / t
for angle in (0.7, 2.0, pi):
    chain = relaxed_chain_energy(40, angle)
    # a chain of 40 bonds differs from the continuum by below 0.1 percent
    assert abs(chain / (A * angle**2 / t) - 1) < 1e-3
f0_chain = 2 * J / relaxed_chain_energy(40, pi)
assert abs(f0_chain / f0 - 1) < 1e-3
planes = round(t / plane_spacing)
discrete_ratio = relaxed_chain_energy(planes, pi) / bridge_pi

# Ground state of the rigid-layer energy, by direct search over the angle
theta_grid = np.linspace(0, pi, 20001)


def searched_angle(f):
    return theta_grid[np.argmin(J * np.cos(theta_grid)
                                + f * A * theta_grid**2 / t)]


def canting_angle(f):
    return brentq(lambda x: np.sin(x) / x - 2 * f * A / (J * t), 1e-6, pi)


f_parallel = J * t / (2 * A)
for f in (0.001, 0.01, f0, 0.04):
    assert abs(searched_angle(f) - canting_angle(f)) < 5e-4
assert searched_angle(0.001) < pi - 0.01
assert searched_angle(0.98 * f_parallel) > 0.1
assert searched_angle(1.02 * f_parallel) == 0.0
theta0 = canting_angle(f0)

# Bilinear and biquadratic parts by Fourier quadrature of the total energy
f_bilinear = J * t / (4 * A)


def harmonic(n, f):
    return 2 / pi * quad(lambda x: (J * np.cos(x) + f * A * x**2 / t)
                         * np.cos(n * x), 0, pi)[0]


assert abs(harmonic(1, f_bilinear)) < 1e-9
biquadratic = 2 * f_bilinear * A / t
assert abs(2 * harmonic(2, f_bilinear) - biquadratic) < 1e-9


def twist_cell(a, R, depth, h, top_held=False):
    """Laplace solution for one pinhole in a circular cell of radius R.

    The upper half is solved: relative angle 0 at the mid-plane, 1 at the edge.
    Returns G (energy = A*G*angle**2), film-face angles and their ring areas.
    """
    na, nR = round(a / h), round(R / h)
    nhalf, nd = round(t / 2 / h), round(depth / h)
    nz = nhalf + nd
    active = np.ones((nz, nR), bool)
    active[:nhalf, na:] = False
    label = np.full((nz, nR), -1)
    size = int(active.sum())
    label[active] = np.arange(size)
    i = np.arange(nR)
    vertical = np.broadcast_to(pi * (2 * i + 1) * h, (nz, nR))
    radial = np.broadcast_to(2 * pi * (i + 1) * h, (nz, nR))
    side = active[:, :-1] & active[:, 1:]
    up = active[:-1] & active[1:]
    p = np.concatenate((label[:, :-1][side], label[:-1][up]))
    q = np.concatenate((label[:, 1:][side], label[1:][up]))
    w = np.concatenate((radial[:, :-1][side], vertical[:-1][up]))
    diagonal, source = np.zeros(size), np.zeros(size)
    middle = label[0, :na]
    to_middle = 2 * vertical[0, :na]
    diagonal[middle] += to_middle
    edge = label[nhalf:, -1]
    diagonal[edge] += 4 * pi * nR * h
    source[edge] += 4 * pi * nR * h
    if top_held:
        diagonal[label[-1]] += 2 * vertical[-1]
        source[label[-1]] += 2 * vertical[-1]
    k = np.arange(size)
    matrix = coo_matrix((np.concatenate((w, w, -w, -w, diagonal)),
                         (np.concatenate((p, q, p, q, k)),
                          np.concatenate((p, q, q, p, k)))),
                        shape=(size, size)).tocsc()
    u = spsolve(matrix, source)
    G = np.sum(to_middle * u[middle]) / 2
    return G, u[label[nhalf, na:]], pi * (2 * i[na:] + 1) * h**2


# Thick layers: effective bridge length against the two variational bounds;
# the finite box removes at most about a**2/R of length
box = 12.0
G_thick, _, _ = twist_cell(1.0, box, box, 0.1, top_held=True)
L_thick = pi / G_thick
L_low, L_high = t + pi / 2, t + 16 / (3 * pi)
assert L_low - 1 / box < L_thick < L_high

# Grid refinement for the thin film
G_coarse = twist_cell(1.0, 4.0, d, 0.1)[0]
G_fine = twist_cell(1.0, 4.0, d, 0.05)[0]
grid_change = abs(G_fine / G_coarse - 1)
assert grid_change < 0.03


def soft_layer_coverage(a):
    """Grid estimates of two bounds on the coverage for equal collinear energies.

    The grid error can be as large as the gap between the bounds, so the
    printed range need not contain the converged coverage.
    """
    radii = a * np.arange(3.0, 7.6, 0.5)
    lower, upper, lengths = [], [], []
    for R in radii:
        G, u, ring = twist_cell(a, R, d, a / 10)
        twist = A * pi**2 * G
        lower.append(twist - 2 * J * ring.sum())
        upper.append(twist + J * np.sum((np.cos(pi * u) - 1) * ring))
        lengths.append(pi * a**2 / G)
    lower, upper = np.array(lower), np.array(upper)
    for gap in (lower, upper):
        assert np.all(np.diff(gap) < 0) and gap[0] > 0 > gap[-1]
    R_low = np.interp(0, -lower, radii)
    R_up = np.interp(0, -upper, radii)
    length = np.interp(R_low, radii, lengths)
    return (a / R_up)**2, (a / R_low)**2, length


f0_area = f0 / (1 + f0)
soft = {a: soft_layer_coverage(a) for a in (0.5, 1.0)}
for low, high, length in soft.values():
    assert f0_area < low < high and length > t
assert soft[1.0][0] > soft[0.5][1]

# Sizes of some other neglected effects (in-plane anisotropy is not included)
demag_bound = const.mu_0 * Ms**2 / 2 * t * 1e-9 * 1e3     # mJ/m2
pinhole_eV = {a: bridge_pi * 1e-3 * pi * (a * 1e-9)**2 / const.e
              for a in (0.5, 1.0)}
kT = const.k * T / const.e
to_eV_A2 = 1e-3 / const.e * 1e-20
assert demag_bound < 0.05 * bridge_pi
assert kT < 0.1 * pinhole_eV[0.5]

print(f"Coupling size J: {J:.2f} mJ/m2 = {J*to_eV_A2:.3e} eV/angstrom^2")
print(f"Stiffness A: {A:.1f} pJ/m = {A*1e-12/const.e*1e-10:.3e} eV/angstrom")
print(f"Spacer thickness t: {t:.2f} nm; layer thickness d: {d:.1f} nm")
print(f"A/t: {A/t:.2f} mJ/m2")
print(f"Bridge energy at 180 deg, per pinhole area: {bridge_pi:.2f} mJ/m2")
print(f"  same: {bridge_pi*to_eV_A2:.3e} eV/angstrom^2")
print(f"Coverage, equal collinear energies f0: {100*f0:.3f} percent")
print(f"  same from relaxed 40-bond chain: {100*f0_chain:.3f} percent")
print(f"  coupling on uncovered area only: {100*f0_area:.3f} percent")
print(f"Coverage, bilinear part vanishes: {100*f_bilinear:.2f} percent")
print(f"  biquadratic coefficient there: {biquadratic:.3f} mJ/m2")
print(f"Coverage, parallel state stable: {100*f_parallel:.2f} percent")
print(f"Canting angle at f0: {np.degrees(theta0):.1f} deg")
print(f"Remanence cos(theta/2) at f0: {np.cos(theta0/2):.3f}")
print(f"Canting angle at 1 percent: {np.degrees(canting_angle(0.01)):.1f} deg")
print("Thick layers, a = 1 nm, effective bridge length:")
print(f"  computed {L_thick:.3f} nm; bounds {L_low:.3f} to {L_high:.3f} nm")
print(f"  box radius and depth: {box:.0f} nm")
print(f"Change of G on halving the grid: {100*grid_change:.2f} percent")
for a, (low, high, length) in soft.items():
    print(f"Soft layers, pinhole radius {a:.1f} nm:")
    print(f"  effective bridge length: {length:.2f} nm")
    print(f"  coverage on this grid: {100*low:.2f} to {100*high:.2f} percent")
    print(f"  rigid twist energy per pinhole: {pinhole_eV[a]:.3f} eV")
print(f"Thermal energy at {T:.0f} K: {kT:.4f} eV")
print(f"Plane spacing: {plane_spacing:.2f} nm; bonds in bridge: {planes}")
print(f"Discrete / continuum bridge energy: {discrete_ratio:.4f}")
print(f"Magnetization: {Ms/1e6:.2f} MA/m")
print(f"Magnetostatic bound in bridge: {demag_bound:.2f} mJ/m2")
print(f"  relative to bridge energy: {100*demag_bound/bridge_pi:.2f} percent")
print(f"f0 with A lowered by 20 percent: {100*f0/0.8:.2f} percent")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Coupling size J: 1.00 mJ/m2 = 6.242e-05 eV/angstrom^2
Stiffness A: 10.0 pJ/m = 6.242e-03 eV/angstrom
Spacer thickness t: 1.00 nm; layer thickness d: 3.0 nm
A/t: 10.00 mJ/m2
Bridge energy at 180 deg, per pinhole area: 98.70 mJ/m2
  same: 6.160e-03 eV/angstrom^2
Coverage, equal collinear energies f0: 2.026 percent
  same from relaxed 40-bond chain: 2.027 percent
  coupling on uncovered area only: 1.986 percent
Coverage, bilinear part vanishes: 2.50 percent
  biquadratic coefficient there: 0.500 mJ/m2
Coverage, parallel state stable: 5.00 percent
Canting angle at f0: 121.1 deg
Remanence cos(theta/2) at f0: 0.492
Canting angle at 1 percent: 148.7 deg
Thick layers, a = 1 nm, effective bridge length:
  computed 2.594 nm; bounds 2.571 to 2.698 nm
  box radius and depth: 12 nm
Change of G on halving the grid: 0.70 percent
Soft layers, pinhole radius 0.5 nm:
  effective bridge length: 1.76 nm
  coverage on this grid: 3.41 to 3.44 percent
  rigid twist energy per pinhole: 0.484 eV
Soft layers, pinhole radius 1.0 nm:
  effective bridge length: 2.53 nm
  coverage on this grid: 4.77 to 4.88 percent
  rigid twist energy per pinhole: 1.935 eV
Thermal energy at 300 K: 0.0259 eV
Plane spacing: 0.20 nm; bonds in bridge: 5
Discrete / continuum bridge energy: 0.9675
Magnetization: 1.40 MA/m
Magnetostatic bound in bridge: 1.23 mJ/m2
  relative to bridge energy: 1.25 percent
f0 with A lowered by 20 percent: 2.53 percent
ALL CHECKS PASSED
```
